# Capacitance of a Dielectric Film with One Weakly Rough Metal Electrode

## 1. Result and setting

A dielectric of uniform permittivity $\varepsilon=\varepsilon_0 k$ fills the space between a flat metal surface at $z=0$ and a rough one at

$$z=d+h(\mathbf r),\qquad \mathbf r=(x,y),\qquad \langle h\rangle=0 .$$

The brackets denote an average over the projected area $A$, so $d$ is the mean thickness. To second order in $h$ the capacitance is

$$\boxed{\frac{C}{A}=\frac{\varepsilon}{d}\,(1+G),\qquad G=\frac1d\int\!\frac{d^2q}{(2\pi)^2}\,S(\mathbf q)\,q\coth(qd)}$$

where $S$ is the roughness power spectrum, normalised by

$$\sigma^2=\langle h^2\rangle=\int\!\frac{d^2q}{(2\pi)^2}\,S(\mathbf q).$$

The assumptions are as follows.

- Both metals are equipotentials, and the dielectric is linear and free of space charge.
- The surface is a smooth, single-valued function of $\mathbf r$, with $|h|\ll d$ and $|\nabla h|\ll1$.
- The electrode at $z=0$ is flat. A film of constant thickness on a rough substrate is a different problem.

## 2. Fourier conventions

Take a periodic cell of area $A$ and write

$$h(\mathbf r)=\sum_{\mathbf q\neq0}h_{\mathbf q}e^{i\mathbf q\cdot\mathbf r},\qquad h_{-\mathbf q}=h_{\mathbf q}^*.$$

The term $\mathbf q=0$ is absent because $\langle h\rangle=0$. Since $\langle e^{i(\mathbf q+\mathbf q')\cdot\mathbf r}\rangle$ vanishes unless $\mathbf q'=-\mathbf q$, we have $\langle h^2\rangle=\sum|h_{\mathbf q}|^2$. Define $S(\mathbf q)=A|h_{\mathbf q}|^2$, averaged over surfaces of the same statistics. Each mode occupies an area $(2\pi)^2/A$ in the $\mathbf q$ plane, so for a large cell

$$\sum_{\mathbf q}|h_{\mathbf q}|^2f(\mathbf q)=\frac1A\sum_{\mathbf q}S f\;\longrightarrow\;\int\!\frac{d^2q}{(2\pi)^2}\,S(\mathbf q)f(\mathbf q).$$

With $f=1$ this is the stated normalisation.

## 3. Moving the boundary condition to a plane

The potential obeys $\nabla^2\phi=0$, $\phi=0$ at $z=0$ and $\phi=V$ at $z=d+h$. Write $\phi=\phi_0+\phi_1+\phi_2+\dots$, where $\phi_n$ is of order $h^n$. Each term is harmonic and vanishes at $z=0$. Where the metal dips below $z=d$, the terms are continued smoothly up to that plane.

A Taylor expansion of the upper condition about $z=d$ gives, through second order,

$$\phi_0+h\,\partial_z\phi_0+\tfrac12h^2\partial_z^2\phi_0+\phi_1+h\,\partial_z\phi_1+\phi_2=V\quad\text{at }z=d.$$

**Order zero.** $\phi_0(d)=V$, hence $\phi_0=Vz/d$. Its slope is $V/d$ and its second derivative is zero.

**Order one.** $\phi_1(d)=-h\,\partial_z\phi_0=-hV/d$.

**Order two.** With $\partial_z^2\phi_0=0$, what remains is $\phi_2(d)=-h\,\partial_z\phi_1(d)$.

## 4. First-order potential

A harmonic function proportional to $e^{i\mathbf q\cdot\mathbf r}$ has a $z$ dependence $f$ with $f''=q^2f$. The condition $f(0)=0$ selects $\sinh(qz)$. Matching the value at $z=d$ gives

$$\phi_1=-\frac Vd\sum_{\mathbf q}h_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}\,\frac{\sinh(qz)}{\sinh(qd)} .$$

Differentiation turns $\sinh(qz)$ into $q\cosh(qz)$, so at the upper plane

$$\partial_z\phi_1(d)=-\frac Vd\sum_{\mathbf q}h_{\mathbf q}\,q\coth(qd)\,e^{i\mathbf q\cdot\mathbf r}.$$

This is where the weight comes from: $q\coth(qd)$ converts a potential imposed on one face of a film into the normal derivative at that face, when the other face is grounded.

## 5. Second order and the charge

Substitution in the second-order condition gives

$$\phi_2(d)=\frac Vd\,h(\mathbf r)\sum_{\mathbf q}h_{\mathbf q}\,q\coth(qd)\,e^{i\mathbf q\cdot\mathbf r}.$$

The two minus signs have cancelled. The lateral average needs $\langle h\,e^{i\mathbf q\cdot\mathbf r}\rangle=h_{-\mathbf q}=h_{\mathbf q}^*$, so

$$\langle\phi_2(d)\rangle=\frac Vd\sum_{\mathbf q}|h_{\mathbf q}|^2q\coth(qd).$$

Averaging Laplace's equation over the cell removes the lateral derivatives by periodicity and leaves $d^2\langle\phi_2\rangle/dz^2=0$. As $\langle\phi_2\rangle$ vanishes at $z=0$, it is linear:

$$\langle\phi_2\rangle=\frac zd\,\langle\phi_2(d)\rangle .$$

The charge is simplest to read on the flat electrode, where the normal is fixed. Its surface charge density is $\varepsilon E_z=-\varepsilon\,\partial_z\phi$. By Gauss's law the rough electrode carries the opposite total charge, so

$$C=\frac{\varepsilon A}{V}\,\langle\partial_z\phi\rangle_{z=0}.$$

The three orders contribute $V/d$, zero (because $h_{\mathbf 0}=0$) and $\langle\phi_2(d)\rangle/d$. Therefore

$$\frac CA=\frac{\varepsilon}{V}\left[\frac Vd+\frac{V}{d^2}\sum_{\mathbf q}|h_{\mathbf q}|^2q\coth(qd)\right]
=\frac\varepsilon d\left[1+\frac1d\sum_{\mathbf q}|h_{\mathbf q}|^2q\coth(qd)\right],$$

which becomes the boxed result for a large area.

The next term is cubic in $h$ for a given surface. If $h$ and $-h$ are statistically equivalent, odd orders cancel in the average and the next term is quartic. For a skewed surface they do not: in the column limit the cubic term is $-\langle h^3\rangle/d^3$, so for $\sigma/d=0.1$ and skewness $-1$ (grooves in the film) it adds about a tenth of $G$.

**Single corrugation.** For $h=a\cos(Qx)$, the modes $\pm Q$ each have $|h_{\mathbf q}|^2=a^2/4$, and $G=a^2Q\coth(Qd)/(2d)$. With $d=1$ and $Qd=1$, the formula gives $G/a^2=0.656518$. A solution of Laplace's equation that does not expand in $h$, extrapolated to zero amplitude, gives $0.656517$.

## 6. Meaning: field and thickness are correlated

At the rough surface the lateral field is of first order, so it changes the field magnitude in second order. The first-order relative change is that of the vertical component:

$$\frac{\delta E}{E_0}=\frac{\partial_z\phi_1(d)}{V/d}=-\sum_{\mathbf q}h_{\mathbf q}\,q\coth(qd)\,e^{i\mathbf q\cdot\mathbf r},\qquad E_0=\frac Vd .$$

Multiplying by $-h/d$ and averaging reproduces the gain:

$$G=-\frac1d\left\langle h\,\frac{\delta E}{E_0}\right\rangle .$$

The field is on average stronger where the film is thinner. The relative rms fluctuation is

$$F=\left[\int\!\frac{d^2q}{(2\pi)^2}\,S\,q^2\coth^2(qd)\right]^{1/2}.$$

It is linear in the height, whereas $G$ is quadratic. A rough electrode can therefore disturb the local field appreciably while changing the capacitance little. The expansion needs $F\ll1$.

## 7. Long and short waves

**Long waves, $qd\ll1$.** From $x\coth x=1+x^2/3+\dots$ with $x=qd$,

$$G\simeq\frac{\sigma^2}{d^2}+\frac13\langle|\nabla h|^2\rangle,\qquad \langle|\nabla h|^2\rangle=\int\!\frac{d^2q}{(2\pi)^2}\,S\,q^2 .$$

The first term is the result for independent parallel columns, since

$$\left\langle\frac{d}{d+h}\right\rangle=1-\frac{\langle h\rangle}{d}+\frac{\langle h^2\rangle}{d^2}+\dots=1+\frac{\sigma^2}{d^2}+\dots$$

**Short waves, $qd\gg1$.** Here $\coth(qd)\to1$ and

$$G\simeq\frac1d\int\!\frac{d^2q}{(2\pi)^2}\,S\,q .$$

The disturbance decays within about $1/q$ of the rough face. The flat electrode sees an effective plane displaced towards it by $\delta=\int S\,q\,d^2q/(2\pi)^2$, since $\varepsilon/(d-\delta)\simeq(\varepsilon/d)(1+\delta/d)$.

Neither limit is the increase of metal area, $\langle\sqrt{1+|\nabla h|^2}\rangle-1\simeq\tfrac12\langle|\nabla h|^2\rangle$. On an ideal metal, charge is not spread uniformly over the added surface. With field penetration into the metal the added area does enter (section 11).

## 8. Bounds that do not assume small roughness

Dirichlet's principle states that $CV^2$ is the minimum of $\varepsilon\int|\nabla\phi|^2d^3r$ over potentials with the prescribed electrode values. It bounds $C$ from both sides for any single-valued surface with $h>-d$.

*Lower bound.* Discard the lateral derivatives and apply the Cauchy–Schwarz inequality in each column:

$$V^2=\left(\int_0^{d+h}\!\partial_z\phi\,dz\right)^2\le(d+h)\int_0^{d+h}(\partial_z\phi)^2dz .$$

Dividing by $d+h$ and averaging gives $C/(\varepsilon A)\ge\langle1/(d+h)\rangle$. As $1/(d+h)$ is convex in $h$, this average is at least $1/d$. At fixed mean thickness, roughness cannot lower the capacitance in this model.

*Upper bound.* Use the trial potential $\phi=Vz/(d+h)$. Its vertical derivative is $V/(d+h)$ and its lateral gradient is $-Vz\nabla h/(d+h)^2$. Integrating the squares over $z$, with $\int_0^{d+h}z^2dz=(d+h)^3/3$, gives

$$\left\langle\frac1{d+h}\right\rangle\le\frac{C}{\varepsilon A}\le\left\langle\frac{1+|\nabla h|^2/3}{d+h}\right\rangle .$$

For a single wave, the second-order part of this statement reads $1\le x\coth x\le1+x^2/3$. The long-wave expansion of section 7 thus gives, at second order, an upper limit on $G$.

## 9. Two spectra, one of which fails

**Gaussian correlation.** Let $\langle h(\mathbf r')h(\mathbf r'+\mathbf r)\rangle=\sigma^2e^{-r^2/\xi^2}$. Its two-dimensional Fourier transform is $S=\pi\sigma^2\xi^2e^{-q^2\xi^2/4}$. With $d^2q=2\pi q\,dq$,

$$G=\frac{\sigma^2\xi^2}{2d}\int_0^\infty q^2\coth(qd)\,e^{-q^2\xi^2/4}\,dq .$$

For $\xi\gg d$, replace $\coth(qd)$ by $1/(qd)$. The integral becomes $2/(\xi^2d)$ and $G\to\sigma^2/d^2$. For $\xi\ll d$, replace it by 1. Then $\int_0^\infty q^2e^{-q^2\xi^2/4}dq=2\sqrt\pi/\xi^3$, and

$$G\to\frac{\sqrt\pi\,\sigma^2}{\xi d}.$$

The mean square slope is $\tfrac12\sigma^2\xi^2\int_0^\infty q^3e^{-q^2\xi^2/4}dq=4\sigma^2/\xi^2$.

**Exponential correlation.** For $\sigma^2e^{-r/\xi}$, set $\alpha=1/\xi$ and differentiate $\int_0^\infty e^{-\alpha r}J_0(qr)\,dr=(\alpha^2+q^2)^{-1/2}$ with respect to $-\alpha$. This gives

$$S=2\pi\sigma^2\frac{\alpha}{(\alpha^2+q^2)^{3/2}}=\frac{2\pi\sigma^2\xi^2}{(1+q^2\xi^2)^{3/2}}\;\longrightarrow\;\frac{2\pi\sigma^2}{\xi q^3}\quad(q\xi\gg1).$$

At large $q$ the gain collects

$$\frac1d\int\frac{q\,dq}{2\pi}\,\frac{2\pi\sigma^2}{\xi q^3}\,q=\frac{\sigma^2}{\xi d}\int\frac{dq}{q},$$

a logarithmic divergence. For an isotropic power-law tail, $S$ must fall faster than $q^{-3}$ for $G$ to converge, and faster than $q^{-4}$ for the mean square slope and $F$, whose integrands grow as $S\,q^3$, to be finite. The exponential form also has an infinite mean square slope, which violates the starting assumption. A physical cutoff makes $G$ finite but dependent on that cutoff, and the slope must still be small.

## 10. Worked example

Take rough values for a crystallised HfO$_2$-like film between TiN-like electrodes: $d=8$ nm, $k=20$, $\sigma=0.8$ nm, $\xi=10$ nm, Gaussian correlation, and 1 V. The mean field is 1.25 MV/cm. The smooth film has

$$\frac{\varepsilon_0k}{d}=2.214\ \mu\text{F/cm}^2 .$$

The column term is $(0.8/8)^2=1.00\%$ and the short-wave estimate is $\sqrt\pi\,(0.8)^2/(10\times8)=1.42\%$. As $\xi$ is comparable with $d$, neither suffices; the full integral gives $G=1.67\%$. Hence

$$\frac CA=2.214\times1.0167=2.251\ \mu\text{F/cm}^2 .$$

An error of $dG=0.13$ nm in the mean thickness would have the same effect, so a capacitance reading alone cannot separate the two. The area increase is 1.28% to second order in the slope (1.26% for Gaussian slopes without expansion). The first-order rms field fluctuation $F$ is 17.7%, about ten times the capacitance gain.

With $\sigma$ and $d$ held fixed, the correlation length acts as follows:

| $\xi$ (nm) | $G$ (%) | short-wave estimate (%) |
|---:|---:|---:|
| 5 | 2.93 | 2.84 |
| 10 | 1.67 | 1.42 |
| 20 | 1.20 | 0.71 |
| 50 | 1.03 | 0.28 |

The gain approaches the column value for long waves and the short-wave estimate for short ones. These are second-order values. At $\xi=5$ nm both $F$ and the rms slope are 0.32, at the edge of the assumptions; for Gaussian heights the fourth and sixth orders each shift $G$ there by less than one percent of itself, but with opposite signs and without yet decreasing, so the total shift is not settled. For Gaussian heights higher orders raise $G$ by about 2% of itself at $\xi=10$ nm and about 3% at 20 and 50 nm (to about 1.71, 1.23 and 1.07%), since the column average continues as $\sigma^2/d^2+3\sigma^4/d^4+\dots$ The last digit is uncertain in every row. With ideal metals, an exponential correlation with the same $\sigma$, $\xi$ and $d$ would formally add 1.84 percentage points per decade of cutoff once $q\xi\gg1$, more than the whole Gaussian result. Its rms slope is already 0.23 at a cutoff of 1 nm$^{-1}$ and 0.79 at 10 nm$^{-1}$, so the second-order formula cannot be trusted over that decade.

**Test on a random surface.** Laplace's equation was also solved in a periodic cell of side 60 nm by fitting harmonic functions to the actual rough boundary. The cell has a discrete set of modes without $\mathbf q=0$, whose absence lowers the rms height to 0.764 nm, and its second-order gain is 1.5823%. The solved gain, averaged over $h$ and $-h$ and extrapolated to small height, is also 1.5823%. At full height it is 1.607%. For the surface $+h$ alone, the solved 1.65% lies between the bounds of section 8, 0.96% and 1.82%.

The largest misfit found at 300 independent random boundary points was $4.3\times10^{-4}$ of the voltage; on a grid of 0.5 nm spacing it reaches $7.8\times10^{-4}$. If the misfit is at most $\eta V$ everywhere on the boundary, the maximum principle bounds the error potential by $\eta\phi$, and hence the error in $C$ by $\eta C$. With the larger misfit this bound is about 0.08% of $C$, more than the 0.025 percentage points separating the full-height and second-order gains. That small difference is therefore an estimate of the higher orders, not a certified value.

## 11. What a real capacitor changes

The geometry suits a film grown on a smooth electrode whose upper surface roughens on crystallisation before the top metal is deposited. The chosen 0.8 nm is a large roughness for an 8 nm film. A rough lower electrode, or permittivity varying from grain to grain, needs another calculation. So does a film that is not a linear dielectric: thin HfO$_2$ crystallised between TiN electrodes can form a ferroelectric phase that switches at fields of the order of the mean field used here.

**Field penetration** is the largest capacitance correction sized here. In Thomas–Fermi screening the potential drop in a metal is its surface field times a length $\lambda$. Continuity of displacement turns this drop into $\ell\,\partial_n\phi$, with $\ell=k\lambda$. For an assumed $5\times10^{22}$ electrons per cm$^3$, $\lambda=0.060$ nm and $\ell=1.21$ nm. Two metals change the smooth-film capacitance by the factor

$$\frac{d}{d+2\ell}=\frac{8}{8+2.42}=0.77,$$

a loss of 23%. This simple model takes free electrons, unit background permittivity in the metal and a sharp edge, so the figure is only an estimate. A background permittivity of 5 would reduce the loss to 12%, and an effective length $\lambda$ below 0.0125 nm would make it smaller than the loss from the interfacial layer below. Penetration also alters the roughness effect: in the cell above, the gain falls from 1.61% to 1.07%, each relative to a smooth film with the same treatment of the metals. For long waves the column term becomes $\sigma^2/(d+2\ell)^2$, a factor 0.59. The cell is not in that limit, and its gain falls by a factor 0.67. Penetration does not always lower the gain. The drop $\ell\,\partial_n\phi$ acts as a series capacitance per true area, so the second-order gain contains $\ell/(d+2\ell)$ times the area increase, 0.15 percentage points in the example. For short waves this part is the larger one once $q\ell>1$: at $q=3$ nm$^{-1}$ this local condition gives about 1.6 times the ideal-metal gain. It treats the surface as flat on the scale $\lambda$; with the Thomas–Fermi equation solved in the metals the ratio is about 1.4. The weight then grows nearly as $q^2$, and for the exponential spectrum the decade from 1 to 10 nm$^{-1}$ formally adds about 3.3 (3.7 with the local condition, which is stretched to $q\lambda=0.6$ there) rather than 1.84 percentage points. For the Gaussian example at large area both treatments give a gain of 1.12%.

**An interfacial layer** 0.5 nm thick with permittivity 10, included in the 8 nm, lowers the smooth-film capacitance by 5.9%. With the values assumed, both corrections exceed the roughness gain (penetration does so for $\lambda$ above about 0.003 nm), so they must be known for the actual interfaces before roughness is inferred from an absolute capacitance.

**Breakdown and leakage** respond to local conditions. With ideal metals, the largest field found on the 2 nm grid for the two surfaces $\pm h$ is 2.12 MV/cm (2.16 between grid points), 1.7 times the mean; the penetration length above would lower it to about 1.4 MV/cm. This is below a rough breakdown field of 4 MV/cm, but a larger area can contain more extreme places: at the tip of a dip $h=-5\sigma\,e^{-r^2/\xi^2}$ the field with ideal metals is about 3 MV/cm, and for a dip $6\sigma$ deep it is about 3.7 MV/cm, close to that breakdown field.

For an assumed barrier of 2 eV and tunnelling mass of $0.2\,m_0$, Simmons's WKB formula puts direct tunnelling through the smooth film at about $5\times10^{-13}$ A/cm$^2$ at zero temperature, with ideal metals and no image force (exact transmission through the same trapezoidal barrier, matched to free-electron metals of the density above, gives about $2\times10^{-12}$ A/cm$^2$, so even for these parameters only the order of magnitude is meaningful); the image force with optical permittivity 4 would raise it about tenfold. Averaging independent columns over Gaussian thickness variations multiplies it by about $10^5$, to roughly $4\times10^{-8}$ A/cm$^2$ in the WKB estimate. The current depends nearly exponentially on thickness, so this average relies on rare thin spots and on the assumed tail of the height distribution. It is dominated by places nearly $5\sigma$ deep, where the film is about 4 nm thick, which occur roughly once per 20 $\mu$m$^2$. All these figures hang on the assumed mass and barrier: a mass of $0.1\,m_0$ gives about $3\times10^{-7}$ A/cm$^2$ for the smooth film, a factor of a few hundred and a depth of $3.5\sigma$, while $0.3\,m_0$ gives a few $10^{-17}$ A/cm$^2$, a factor of about $2\times10^7$ and $6\sigma$, a depth met only about once per $10^4$ $\mu$m$^2$. In the 60 nm cell the factor is only about $5\times10^3$ for $+h$ and $3\times10^2$ for $-h$. Thermionic emission at 358 K, with the same mass in the Richardson constant and the 2 eV barrier lowered by 0.21 eV through the image force (mean field, assumed optical permittivity 4), is about $2\times10^{-19}$ A/cm$^2$. Trap-assisted leakage is not included and may be larger than these currents.

The numerical output that follows lists the inputs and results.

## Computed values

```
COSINE PROFILE, d = 1: gain/amplitude^2, solved | formula
  qd = 0.3: 0.514910 | 0.514911
  qd = 1.0: 0.656517 | 0.656518
  qd = 4.0: 2.001342 | 2.001342
EXAMPLE INPUTS
mean thickness 8.0 nm, film permittivity 20
rms roughness 0.8 nm, correlation length 10.0 nm
voltage 1.0 V, mean field 1.25 MV/cm
SECOND-ORDER RESULT, LARGE AREA
flat capacitance 2.2135 uF/cm2
rough capacitance 2.2506 uF/cm2
relative gain 1.674 %
column estimate sigma^2/d^2 1.000 %
short-wave estimate 1.418 %
surface-area increase 1.280 %
thickness error of equal effect 0.134 nm
rms relative field fluctuation 17.7 %
GAIN AGAINST CORRELATION LENGTH: gain | short-wave estimate
  xi = 5 nm: 2.931 % | 2.836 %
  xi = 10 nm: 1.674 % | 1.418 %
  xi = 20 nm: 1.198 % | 0.709 %
  xi = 50 nm: 1.034 % | 0.284 %
exponential correlation: added per cutoff decade 1.842 %
RANDOM SURFACE, PERIODIC CELL
cell side 60 nm, rms height 0.764 nm
second-order gain 1.5823 %
solved gain extrapolated to small height 1.5823 %
solved gain at full height, mean of h and -h 1.6073 %
surface +h: lower bound 0.959 %, solved 1.649 %, upper bound 1.824 %
largest relative boundary misfit 4.3e-04
largest field on grid, h and -h 2.12 MV/cm
NEGLECTED EFFECTS
assumed metal electron density 5e+22 cm^-3
Thomas-Fermi length 0.0604 nm, times permittivity 1.208 nm
capacitance change by penetration, both metals -23.2 %
cell roughness gain with penetration 1.072 %
layer 0.5 nm, permittivity 10: change -5.9 %
assumed barrier 2.0 eV, tunnelling mass 0.2 m0
direct tunnelling, flat film 4.6e-13 A/cm2
tunnelling amplification by thin spots 8.5e+04
thermionic emission at 358 K 2.1e-19 A/cm2
  with optical permittivity 4, barrier lowering 0.212 eV
```
